# Threshold shift from fixed positive charge at the channel interface: a numerical check

```python
# Result under test: a sheet of N fixed positive charges per area at the
# insulator/channel interface shifts the threshold voltage of a transistor by
#     shift = -4 pi K N t / 3.9,      K = e^2/(4 pi eps0),
# where t is the equivalent oxide thickness (reference permittivity 3.9).
# Lengths are in angstrom, potentials in eV per elementary charge.
# The threshold is found independently, from a nonlinear Poisson-Boltzmann
# solution of the whole device, as the gate voltage that gives a chosen
# sheet density of inversion carriers. The work-function term is set to zero.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq

K = const.e / (4 * np.pi * const.epsilon_0) * 1e10      # eV angstrom
HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
KT = const.k * 300.0 / const.e                          # eV
EPS_REF = 3.9            # reference permittivity of the thickness convention
EPS_BODY = 12.0          # model body permittivity
N_INTRINSIC = 1e-14      # model intrinsic density, angstrom^-3
BODY_DEPTH = 3000.0      # angstrom
SHEET = 1e12 * 1e-16     # 1e12 cm^-2 expressed in angstrom^-2
THICKNESS = 10.0         # angstrom


def build_device(layers, sheets):
    """layers: (thickness, permittivity) from gate to channel;
    sheets: fixed charge density at the channel-side face of each layer."""
    widths, eps, sheet = [], [], [0.0]
    for (thick, permittivity), density in zip(layers, sheets):
        widths += [thick / 8] * 8
        eps += [permittivity] * 8
        sheet += [0.0] * 7 + [density]
    surface = len(widths)
    body = np.diff(BODY_DEPTH * np.linspace(0, 1, 301) ** 2)
    h = np.concatenate([widths, body])
    eps = np.concatenate([eps, np.full(len(body), EPS_BODY)])
    sheet = np.concatenate([sheet, np.zeros(len(body))])
    half = np.where(np.arange(len(h)) >= surface, 0.5 * h, 0.0)
    volume = np.zeros(len(h) + 1)
    volume[:-1] += half
    volume[1:] += half
    return eps / h, volume, sheet, surface


def solve_device(device, gate, acceptors):
    """Return surface potential and inversion sheet density.
    acceptors > 0: p-type body (n-channel); < 0: n-type body (p-channel)."""
    c, volume, sheet, surface = device
    majority = abs(acceptors)
    minority = N_INTRINSIC ** 2 / majority
    p0, n0 = (majority, minority) if acceptors > 0 else (minority, majority)
    phi = np.zeros(len(volume))
    phi[0] = gate
    for _ in range(500):
        p = p0 * np.exp(-phi / KT)
        n = n0 * np.exp(phi / KT)
        charge = (p - n - (p0 - n0)) * volume + sheet
        flux = c * np.diff(phi)
        residual = np.diff(flux) + 4 * np.pi * K * charge[1:-1]
        slope = 4 * np.pi * K * (volume * (n + p))[1:-1] / KT
        band = np.zeros((3, len(residual)))
        band[0, 1:] = c[1:-1]
        band[1] = -(c[1:] + c[:-1]) - slope
        band[2, :-1] = c[1:-1]
        step = np.clip(solve_banded((1, 1), band, -residual), -0.1, 0.1)
        phi[1:-1] += step
        if np.max(np.abs(step)) < 1e-9:
            break
    else:
        raise RuntimeError("Poisson-Boltzmann iteration did not converge")
    if acceptors > 0:
        carriers = n0 * np.exp(phi / KT)
    else:
        carriers = p0 * np.exp(-phi / KT)
    return phi[surface], np.sum(carriers * volume)


def find_threshold(device, acceptors, criterion):
    def mismatch(gate):
        return np.log(solve_device(device, gate, acceptors)[1] / criterion)
    low, high = sorted([0.0, 2.5 * np.sign(acceptors)])
    gate = brentq(mismatch, low, high, xtol=1e-10)
    return gate, solve_device(device, gate, acceptors)[0]


def formula(density, equivalent_thickness):
    return -4 * np.pi * K * density * equivalent_thickness / EPS_REF


# The atomic unit of energy times length must equal e^2/(4 pi eps0).
assert abs(HARTREE * BOHR / K - 1) < 1e-8

single = [(THICKNESS, EPS_REF)]
double = [(2 * THICKNESS, EPS_REF)]
stack = [(20.0, 4 * EPS_REF), (5.0, EPS_REF)]   # gate side listed first
stack_eot = EPS_REF * sum(t / eps for t, eps in stack)
inner_eot = EPS_REF * stack[0][0] / stack[0][1]
assert abs(stack_eot - THICKNESS) < 1e-12

# label, layers, fixed sheets, acceptors, criterion, thickness in the formula
cases = [
    ("reference n-channel", single, [SHEET], 1e-6, 1e-5, THICKNESS),
    ("doping 1e-7 angstrom^-3", single, [SHEET], 1e-7, 1e-5, THICKNESS),
    ("criterion 1e-6 angstrom^-2", single, [SHEET], 1e-6, 1e-6, THICKNESS),
    ("doubled thickness", double, [SHEET], 1e-6, 1e-5, 2 * THICKNESS),
    ("p-channel", single, [SHEET], -1e-6, 1e-5, THICKNESS),
    ("two-layer stack", stack, [0.0, SHEET], 1e-6, 1e-5, stack_eot),
    ("stack, charge at inner face", stack, [SHEET, 0.0], 1e-6, 1e-5, inner_eot),
]
results = []
for label, layers, sheets, acceptors, criterion, eot in cases:
    clean = build_device(layers, [0.0] * len(layers))
    charged = build_device(layers, sheets)
    v_clean, psi_clean = find_threshold(clean, acceptors, criterion)
    v_charged, psi_charged = find_threshold(charged, acceptors, criterion)
    shift = v_charged - v_clean
    assert abs(shift - formula(SHEET, eot)) < 1e-6, label
    assert abs(psi_charged - psi_clean) < 1e-6, label
    results.append((label, v_clean, v_charged, psi_clean, psi_charged, shift))

main_shift = formula(SHEET, THICKNESS)
assert round(1000 * main_shift) == -46

# At fixed gate voltage the body responds and the surface moves by less.
_, v0, v1, psi0, psi1, _ = results[0]
psi_fixed_gate = solve_device(build_device(single, [SHEET]), v0, 1e-6)[0]
surface_rise = psi_fixed_gate - psi0
assert 0 < surface_rise < abs(main_shift) - 1e-3


# Point charge at distance t from the metal gate plus its image, in a uniform
# dielectric: potential in the plane of the charge, integrated over that plane.
# s is the lateral distance divided by t.
def ring(s):
    return 2 * np.pi * s * (1 / s - 1 / np.sqrt(s * s + 4)) if s > 0 else 2 * np.pi


plane_integral = quad(ring, 0, 50)[0] + quad(
    lambda s: 8 * np.pi / (np.sqrt(s * s + 4) * (np.sqrt(s * s + 4) + s)),
    50, np.inf)[0]
average_potential = K * SHEET * THICKNESS / EPS_REF * plane_integral
assert abs(average_potential + main_shift) < 1e-8
half_radius = THICKNESS * brentq(
    lambda s: quad(ring, 0, s)[0] - plane_integral / 2, 0.1, 10)
area_fraction = np.pi * half_radius ** 2 * SHEET
spacing = SHEET ** -0.5
assert area_fraction < 0.1 and spacing > 5 * THICKNESS

print(f"Fixed charge density N: {SHEET:.1e} angstrom^-2")
print(f"Equivalent oxide thickness t: {THICKNESS:.1f} angstrom")
print(f"Reference permittivity: {EPS_REF:.1f} (no unit)")
print(f"Hartree times bohr = e^2/(4 pi eps0): {K:.4f} eV angstrom")
print(f"4 pi K N (displacement step): {4*np.pi*K*SHEET:.6f} eV/angstrom")
print(f"Threshold shift, formula: {main_shift:.5f} eV per charge")
print(f"Threshold shift, converted: {1000*main_shift:.1f} mV")
print("Model device:")
print(f"  body permittivity: {EPS_BODY:.1f} (no unit)")
print(f"  acceptor density: {cases[0][3]:.1e} angstrom^-3")
print(f"  intrinsic density: {N_INTRINSIC:.1e} angstrom^-3")
print(f"  thermal energy at 300 K: {KT:.5f} eV")
print(f"  inversion density at threshold: {cases[0][4]:.1e} angstrom^-2")
print(f"  threshold without fixed charge: {v0:.5f} eV per charge")
print(f"  threshold with fixed charge: {v1:.5f} eV per charge")
print(f"  surface potential at threshold, without: {psi0:.5f} eV per charge")
print(f"  surface potential at threshold, with: {psi1:.5f} eV per charge")
print(f"  insulator drop at threshold, without: {v0-psi0:.5f} eV per charge")
print(f"  insulator drop at threshold, with: {v1-psi1:.5f} eV per charge")
print(f"  surface rise at fixed gate voltage: {surface_rise:.5f} eV per charge")
print("Threshold without charge, with charge, and shift (eV per charge):")
for label, va, vb, _, _, shift in results:
    print(f"  {label}: {va:.5f}, {vb:.5f}, {shift:.5f}")
print("Stack layers, gate side first (thickness in angstrom, permittivity):")
for thick, permittivity in stack:
    print(f"  {thick:.1f}, {permittivity:.1f}")
print(f"Equivalent thickness of the stack: {stack_eot:.1f} angstrom")
print(f"Equivalent thickness, gate to inner face: {inner_eot:.1f} angstrom")
print("Discrete charges, uniform-dielectric image model:")
print(f"  lateral average potential: {average_potential:.5f} eV per charge")
print(f"  mean spacing N^(-1/2): {spacing:.1f} angstrom")
print(f"  radius holding half of the average: {half_radius:.1f} angstrom")
print(f"  area fraction of such discs: {area_fraction:.3f} (no unit)")
print("OK")
```

Output:

```
Fixed charge density N: 1.0e-04 angstrom^-2
Equivalent oxide thickness t: 10.0 angstrom
Reference permittivity: 3.9 (no unit)
Hartree times bohr = e^2/(4 pi eps0): 14.3996 eV angstrom
4 pi K N (displacement step): 0.018095 eV/angstrom
Threshold shift, formula: -0.04640 eV per charge
Threshold shift, converted: -46.4 mV
Model device:
  body permittivity: 12.0 (no unit)
  acceptor density: 1.0e-06 angstrom^-3
  intrinsic density: 1.0e-14 angstrom^-3
  thermal energy at 300 K: 0.02585 eV
  inversion density at threshold: 1.0e-05 angstrom^-2
  threshold without fixed charge: 1.13997 eV per charge
  threshold with fixed charge: 1.09357 eV per charge
  surface potential at threshold, without: 0.97111 eV per charge
  surface potential at threshold, with: 0.97111 eV per charge
  insulator drop at threshold, without: 0.16886 eV per charge
  insulator drop at threshold, with: 0.12246 eV per charge
  surface rise at fixed gate voltage: 0.03271 eV per charge
Threshold without charge, with charge, and shift (eV per charge):
  reference n-channel: 1.13997, 1.09357, -0.04640
  doping 1e-7 angstrom^-3: 0.93534, 0.88894, -0.04640
  criterion 1e-6 angstrom^-2: 1.06976, 1.02336, -0.04640
  doubled thickness: 1.30883, 1.21604, -0.09280
  p-channel: -1.13997, -1.18637, -0.04640
  two-layer stack: 1.13997, 1.09357, -0.04640
  stack, charge at inner face: 1.13997, 1.11677, -0.02320
Stack layers, gate side first (thickness in angstrom, permittivity):
  20.0, 15.6
  5.0, 3.9
Equivalent thickness of the stack: 10.0 angstrom
Equivalent thickness, gate to inner face: 5.0 angstrom
Discrete charges, uniform-dielectric image model:
  lateral average potential: 0.04640 eV per charge
  mean spacing N^(-1/2): 100.0 angstrom
  radius holding half of the average: 15.0 angstrom
  area fraction of such discs: 0.071 (no unit)
OK
```
